# Anisotropic spin relaxation in a (001) well with Rashba and Dresselhaus fields

**Q.** Rashba and Dresselhaus coupling both give a spin splitting linear in wave number. Why should their coexistence do more than add two relaxation rates?

**A.** Because the two effective fields add as vectors before the rate, which is quadratic in the field, is formed. Take \(x\parallel[100]\), \(y\parallel[010]\), \(z\parallel[001]\), and

\[
H_{so}=\alpha(k_y\sigma_x-k_x\sigma_y)+\beta(k_x\sigma_x-k_y\sigma_y)=\tfrac{\hbar}{2}\,\boldsymbol\Omega\cdot\boldsymbol\sigma .
\]

Here \(\alpha\) is the Rashba strength and \(\beta\) the linear Dresselhaus strength. Matching the coefficients of \(\sigma_x\) and \(\sigma_y\) gives

\[
\Omega_x=\tfrac{2}{\hbar}(\alpha k_y+\beta k_x),\qquad
\Omega_y=-\tfrac{2}{\hbar}(\alpha k_x+\beta k_y),\qquad \Omega_z=0 .
\]

Heisenberg's equation shows what this vector does:

\[
\dot\sigma_i=\tfrac{i}{\hbar}[H_{so},\sigma_i]=\tfrac{i}{2}\Omega_j\,(2i\epsilon_{jik}\sigma_k)=\epsilon_{ijk}\Omega_j\sigma_k .
\]

The mean spin \(\mathbf s\) therefore obeys \(\dot{\mathbf s}=\boldsymbol\Omega\times\mathbf s\): it precesses about \(\boldsymbol\Omega\), which depends on the direction of travel.

**Q.** Both components mix \(\alpha\) and \(\beta\). I see no clean sum or difference.

**A.** The cubic axes hide it. Use \(\mathbf e_+\parallel[110]\) and \(\mathbf e_-\parallel[1\bar10]\), with \(k_\pm=(k_x\pm k_y)/\sqrt2\) and the same definition for \(\Omega_\pm\). Then

\[
\Omega_+=\tfrac{2}{\hbar}\,\frac{\alpha k_y+\beta k_x-\alpha k_x-\beta k_y}{\sqrt2}=\tfrac{2}{\hbar}(\beta-\alpha)k_- ,
\]
\[
\Omega_-=\tfrac{2}{\hbar}\,\frac{\alpha k_y+\beta k_x+\alpha k_x+\beta k_y}{\sqrt2}=\tfrac{2}{\hbar}(\alpha+\beta)k_+ .
\]

The field component along \([110]\) carries the difference, and that along \([1\bar10]\) carries the sum.

**Q.** Precession is reversible. Where does relaxation come from?

**A.** From scattering, which changes \(\mathbf k\), and so the precession axis, at random. Consider a weak, spatially uniform polarization without a magnetic field. Scattering is elastic and independent of spin, and its rate \(W(\theta)\) depends on the angle \(\theta\) turned, with \(W(\theta)=W(-\theta)\). At fixed \(k\),

\[
\dot{\mathbf s}(\varphi)=\boldsymbol\Omega(\varphi)\times\mathbf s(\varphi)+\int d\theta\,W(\theta)\,[\mathbf s(\varphi+\theta)-\mathbf s(\varphi)] .
\]

Insert \(\mathbf s\propto e^{il\varphi}\) in the collision term. The odd part of \(e^{il\theta}\) integrates to zero, and harmonic \(l\) decays at the rate

\[
\frac1{\tau_l}=\int d\theta\,W(\theta)(1-\cos l\theta).
\]

The mean over angle, \(\mathbf S=\langle\mathbf s\rangle\), has \(l=0\) and is untouched by collisions. The time \(\tau_1\) also governs the decay of a current, so it is the transport time found from the mobility. In general it is not the time between collisions, though the two agree for isotropic scattering: for \(W\propto e^{1.5\cos\theta}\), which favours small angles, numerical summation gives \(\tau_1\) as 2.48 collision times.

**Q.** If collisions leave \(\mathbf S\) alone, and the field averages to zero, \(\mathbf S\) should not decay.

**A.** The average field vanishes, but its correlation with the spin does not. Write \(\mathbf s=\mathbf S+\delta\mathbf s\), with \(\langle\delta\mathbf s\rangle=0\). Averaging the kinetic equation, with \(\langle\boldsymbol\Omega\rangle=0\), leaves

\[
\dot{\mathbf S}=\langle\boldsymbol\Omega\times\delta\mathbf s\rangle .
\]

The source of \(\delta\mathbf s\) is \(\boldsymbol\Omega\times\mathbf S\), a pure first harmonic. If \(\Omega\tau_1\ll1\), then \(\delta\mathbf s\) is of order \(\Omega\tau_1S\), and its own precession is a smaller source by one factor \(\Omega\tau_1\). Since \(\mathbf S\) changes at a rate of order \(\Omega^2\tau_1\), the term \(\delta\dot{\mathbf s}\) is smaller by two such factors. After a few \(\tau_1\), source and collisions balance:

\[
\delta\mathbf s=\tau_1\,\boldsymbol\Omega\times\mathbf S .
\]

Substitution and the double cross product give

\[
\dot{\mathbf S}=\tau_1\langle\boldsymbol\Omega(\boldsymbol\Omega\cdot\mathbf S)-\Omega^2\mathbf S\rangle,\qquad
\Gamma_{ij}=\tau_1\left(\langle\Omega^2\rangle\delta_{ij}-\langle\Omega_i\Omega_j\rangle\right),
\]

where \(\dot S_i=-\Gamma_{ij}S_j\). This is D'yakonov–Perel relaxation in the motional-narrowing regime.

**Q.** Then what are the principal rates, and is the out-of-plane rate the sum of the strengths or of the rates?

**A.** It is the sum of the two in-plane rates. On a circle \(\langle k_+^2\rangle=\langle k_-^2\rangle=k^2/2\) and \(\langle k_+k_-\rangle=0\). The matrix is thus diagonal in \([110]\), \([1\bar10]\), \([001]\). Subtracting \(\langle\Omega_i^2\rangle\) removes the field component parallel to the spin:

\[
\Gamma_+=\tau_1\langle\Omega_-^2\rangle=\frac{2\tau_1k^2}{\hbar^2}(\alpha+\beta)^2,
\]
\[
\Gamma_-=\tau_1\langle\Omega_+^2\rangle=\frac{2\tau_1k^2}{\hbar^2}(\alpha-\beta)^2,
\]
\[
\Gamma_z=\tau_1\langle\Omega_+^2+\Omega_-^2\rangle=\Gamma_++\Gamma_-=\frac{4\tau_1k^2}{\hbar^2}(\alpha^2+\beta^2).
\]

The subscripts name the direction of the spin. A spin along \([110]\) is turned by the field along \([1\bar10]\), hence the sum of strengths in \(\Gamma_+\). A spin along \(z\) is turned by both components. Reversing the relative sign of \(\alpha\) and \(\beta\) exchanges the two in-plane axes. With one coupling alone, the in-plane rates are equal and the out-of-plane rate is twice either.

**Q.** More scattering gives a smaller \(\tau_1\), and so slower relaxation. That looks backwards.

**A.** Between changes of direction the spin turns through about \(\Omega\tau_1\), in a random sense. In time \(t\) there are about \(t/\tau_1\) such turns, so the mean square angle is about \((\Omega\tau_1)^2t/\tau_1=\Omega^2\tau_1t\). At fixed \(k\), \(\alpha\) and \(\beta\), shorter steps win over their larger number.

**Q.** You dropped terms without giving their size. Can the sum rule survive them?

**A.** In general it does not. Measure \(\varphi\) from \([110]\) and set \(\Omega_+=a\sin\varphi\), \(\Omega_-=b\cos\varphi\), so that \(\Gamma_+=\tau_1b^2/2\) and \(\Gamma_-=\tau_1a^2/2\). Because \(\mathbf e_-\times\mathbf e_+=\hat{\mathbf z}\), the products needed are

\[
\boldsymbol\Omega\times\mathbf e_+=\Omega_-\hat{\mathbf z},\quad
\boldsymbol\Omega\times\mathbf e_-=-\Omega_+\hat{\mathbf z},\quad
\boldsymbol\Omega\times\hat{\mathbf z}=\Omega_+\mathbf e_--\Omega_-\mathbf e_+ .
\]

Let a mode with mean spin \(S\mathbf e_+\) decay as \(e^{-\lambda t}\). Its first harmonic obeys \((1/\tau_1-\lambda)\mathbf s_1=\) source, so it starts as \(\tau_1(1+\lambda\tau_1)\,b\cos\varphi\,S\hat{\mathbf z}\). Precession of this part creates the second harmonic

\[
\mathbf s_2=\tfrac12\tau_1\tau_2\,bS\,(a\sin2\varphi\,\mathbf e_--b\cos2\varphi\,\mathbf e_+).
\]

This precesses in turn. The first-harmonic parts of \(\sin\varphi\sin2\varphi\) and \(\cos\varphi\cos2\varphi\) are both \(\tfrac12\cos\varphi\), so

\[
(\boldsymbol\Omega\times\mathbf s_2)_1=-\tfrac14\tau_1\tau_2\,b(a^2+b^2)\cos\varphi\,S\hat{\mathbf z}.
\]

Multiplying by \(\tau_1\) and adding it to the starting term gives

\[
\mathbf s_1=\tau_1b\cos\varphi\left[1+\lambda\tau_1-\tfrac14\tau_1\tau_2(a^2+b^2)\right]S\hat{\mathbf z}.
\]

The mean equation is \(-\lambda S=-\langle\Omega_-s_{1z}\rangle\). Using \(\lambda\approx\Gamma_+\) inside the bracket,

\[
\lambda_+=\Gamma_+\left[1+\tau_1\Gamma_+-\tfrac12\tau_2(\Gamma_++\Gamma_-)\right].
\]

Exchanging \(a\) and \(b\) gives \(\lambda_-\), with \(\Gamma_+\) and \(\Gamma_-\) exchanged.

For a spin along \(z\), the first harmonic starts as \(\tau_1(1+\lambda\tau_1)(a\sin\varphi\,\mathbf e_--b\cos\varphi\,\mathbf e_+)S\). Its precession gives \(-\tau_1(a^2\sin^2\varphi+b^2\cos^2\varphi)S\hat{\mathbf z}\) at leading order, whose second harmonic produces \(\mathbf s_2=\tfrac12\tau_1\tau_2(a^2-b^2)\cos2\varphi\,S\hat{\mathbf z}\). The first harmonics of \(\cos2\varphi\sin\varphi\) and \(\cos2\varphi\cos\varphi\) are \(-\tfrac12\sin\varphi\) and \(\tfrac12\cos\varphi\). The correction to \(\mathbf s_1\) is therefore

\[
-\tfrac14\tau_1^2\tau_2(a^2-b^2)(a\sin\varphi\,\mathbf e_-+b\cos\varphi\,\mathbf e_+)S .
\]

One more precession and an average add \(+\tfrac18\tau_1^2\tau_2(a^2-b^2)^2S\) to \(\dot S\). Hence

\[
\lambda_z=\Gamma_z+\tau_1\Gamma_z^2-\tfrac12\tau_2(\Gamma_+-\Gamma_-)^2 .
\]

The relative corrections are of order \((\Omega\tau)^2\), and the sum rule is a leading-order statement.

**Q.** And when \(\Omega\tau_1\) is not small?

**A.** Pure Rashba coupling shows the failure in closed form. Then \(\Omega=2\alpha k/\hbar\) is the same in all directions. With \(\mathbf S=S\hat{\mathbf z}\) and \(\delta\mathbf s=u\,\boldsymbol\Omega\times\hat{\mathbf z}\), no second harmonic appears, since \(\boldsymbol\Omega\times(\boldsymbol\Omega\times\hat{\mathbf z})=-\Omega^2\hat{\mathbf z}\). Thus

\[
\dot S=-\Omega^2u,\qquad \dot u=S-u/\tau_1,
\]

and a decay \(e^{-\lambda t}\) requires \(\lambda^2-\lambda/\tau_1+\Omega^2=0\). The slow root is

\[
\lambda=\frac{1-\sqrt{1-4\Omega^2\tau_1^2}}{2\tau_1}\approx\Omega^2\tau_1(1+\Omega^2\tau_1^2).
\]

The first term is \(\Gamma_z\). For \(\Omega\tau_1>1/2\) the roots are complex: the spin oscillates while it decays, and a single relaxation rate no longer describes it.

**Q.** At \(\alpha=\beta\) your formula gives \(\Gamma_-=0\). Is that an accident of leading order?

**A.** Not in the linear model. There \(\Omega_+=0\) for every \(\mathbf k\), so the field lies along \([1\bar10]\) whatever the direction of travel. A uniform spin along that axis feels no torque, for any \(\Omega\tau_1\). At \(\alpha=-\beta\) the protected axis is \([110]\).

**Q.** A real Dresselhaus field also has cubic terms. Do they spoil this?

**A.** Yes. The bulk coupling, with coefficient \(\gamma\), is

\[
\gamma[\sigma_xk_x(k_z^2-k_y^2)+\sigma_yk_y(k_x^2-k_z^2)+\sigma_zk_z(k_y^2-k_x^2)] .
\]

In a confined state \(\langle k_z\rangle=0\). The terms in \(\langle k_z^2\rangle\) give the linear coupling with \(\beta=\gamma\langle k_z^2\rangle\), and \(-\gamma k_xk_y^2\sigma_x+\gamma k_yk_x^2\sigma_y\) remains. With \(\phi\) measured from \([100]\),

\[
k_xk_y^2=\tfrac{k^3}{4}(\cos\phi-\cos3\phi),\qquad k_yk_x^2=\tfrac{k^3}{4}(\sin\phi+\sin3\phi).
\]

The first harmonics replace \(\beta\) by \(\beta-\gamma k^2/4\). The rest, \(\tfrac{\gamma k^3}{4}(\cos3\phi\,\sigma_x+\sin3\phi\,\sigma_y)\), is a field of constant size \(\Omega_3=\gamma k^3/(2\hbar)\) that decorrelates in \(\tau_3\). Different harmonics have zero average product, so at leading order it simply adds

\[
\tfrac12\Omega_3^2\tau_3=\frac{2\tau_3k^2}{\hbar^2}\left(\frac{\gamma k^2}{4}\right)^2
\]

to each in-plane rate and twice this to \(\Gamma_z\). At the shifted balance \(\alpha=\beta-\gamma k^2/4\), this term limits the long lifetime.

**Q.** Give me a case with numbers, and say which are inputs.

**A.** Consider electrons at 10 K in a 12 nm InP well between thick InAlAs barriers. Rough typical inputs are a mass of \(0.08\,m_e\), a barrier of 0.25 eV, \(\gamma=10\) meV nm³, a mobility of \(10^4\) cm²/Vs and a density \(n=2\times10^{11}\) cm⁻². The field across the well is set at 0.08 MV/cm and \(\alpha\) at 0.20 meV nm.

A finite-difference solution of the Schrödinger equation in the tilted well gives \(\langle k_z^2\rangle=0.0431\) nm⁻², so \(\beta=0.431\) meV nm. Further, \(k_F=\sqrt{2\pi n}=0.112\) nm⁻¹, the Fermi energy is \(E_F=5.98\) meV, and \(\tau_1=m\mu/e=0.455\) ps, with \(\mu\) the mobility. With \(\hbar=0.658\) meV ps,

\[
\frac{2\tau_1k_F^2}{\hbar^2}=\frac{2(0.455)(0.1121)^2}{(0.658)^2}=0.0264\ \text{ps}^{-1}(\text{meV nm})^{-2}.
\]

Multiplication by \((0.631)^2\) and \((0.231)^2\) gives the in-plane rates:

- \([110]\): 10.5 ns⁻¹, a lifetime of 95 ps;
- \([1\bar10]\): 1.41 ns⁻¹, a lifetime of 708 ps;
- \([001]\): the sum, 11.9 ns⁻¹, a lifetime of 84 ps.

The strengths differ by a factor of about two, yet the in-plane lifetimes differ by more than seven.

**Q.** Is the narrowing condition met?

**A.** The largest \(\Omega\) is \(2k_F(\alpha+\beta)/\hbar=0.215\) rad/ps, so \(\Omega\tau_1=0.098\). Diagonalizing the full kinetic operator on 32 angles, with isotropic scattering, gives 94.9, 709.1 and 83.5 ps, against 95.1, 707.6 and 83.8 ps from the leading formula. The signs follow from the next-order terms. With \(\tau_2=\tau_1\), the relative correction to the \([110]\) rate is \(\tau_1(\Gamma_+-\Gamma_-)/2=0.2\%\), and that to the \([1\bar10]\) rate is the opposite.

**Q.** How much do the cubic terms change?

**A.** More than the finite \(\Omega\tau_1\) does. The shift \(\gamma k_F^2/4\) is 0.031 meV nm, or 7% of \(\beta\), but it lowers \(\beta-\alpha\) from 0.231 to 0.200 meV nm. With the cubic field included, the same diagonalization gives 105, 927 and 94 ps. The slow lifetime rises by 31%, because this example has \(\beta>\alpha\) and the shift moves it towards balance.

At balance, with the other inputs fixed, the third harmonic limits the \([1\bar10]\) lifetime to 38 ns for isotropic scattering, for electrons at \(k_F\). At 10 K the shift \(\gamma k^2/4\) varies across the thermal window, so no single \(\alpha\) balances all electrons; averaging over \(-\partial f/\partial E\) at fixed \(\tau_1\) lowers the limit to about 30 ns. For small-angle scattering \(1-\cos l\theta\approx l^2\theta^2/2\), so \(\tau_3\approx\tau_1/9\), and at \(k_F\) this limit would be about nine times longer at the same mobility. The thermal mismatch relaxes with \(\tau_1\), not \(\tau_3\), so at 10 K the gain is only about six, to roughly 190 ns.

**Q.** Could a gate then switch the spin memory on and off?

**A.** In the linear model, yes, if it changes \(\alpha\) alone. Holding \(\beta\), density and mobility fixed, the \([1\bar10]\) lifetime is 204 ps at \(\alpha=0\), 345 ps at 0.1 meV nm and 2.2 ns at 0.3 meV nm. The \([001]\) lifetime falls from 102 to 69 ps over the same range. Tuning towards balance thus favours a spin stored along \([1\bar10]\), not one stored along the growth axis. A real gate also alters the density and the shape of the well, and hence \(\beta\). If \(\alpha\) is taken proportional to the field, through 0.20 meV nm at 0.08 MV/cm, then zero field gives \(\beta=0.36\) meV nm and about 290 ps. A strength \(\alpha=0.3\) meV nm needs 0.12 MV/cm, where \(\beta=0.49\) meV nm, the lifetime is about 1.1 ns, and electrons tunnel out through the tilted barrier in about 2 ns. Balance would need more than 0.2 MV/cm, where escape takes a few picoseconds or less, so tilting this well cannot reach it.

**Q.** How far would you trust these numbers for a real InP well?

**A.** The short lifetimes are reasonable estimates within the stated inputs; the long one is fragile. Raising or lowering \(\beta\) by 10% at fixed \(\alpha\) changes 708 ps to about 500 or 1070 ps. Neither strength is secure to that level. A rough bulk Rashba coefficient of 0.017 nm² times the field gives 0.136 meV nm, less than the chosen \(\alpha\); interfaces also contribute, to \(\beta\) as well, and were not calculated. Across the electron sheet the field changes by \(en/(\epsilon_r\epsilon_0)=0.029\) MV/cm for \(\epsilon_r=12.5\), over a third of the applied field, so a device calculation should find the potential self-consistently. A Hartree solution gives \(\beta\) between 0.40 and 0.44 meV nm, and the long lifetime between about 920 and 650 ps, depending on which side of the sheet the field of 0.08 MV/cm is fixed.

**Q.** Which other omissions matter?

**A.** Electron–electron collisions redirect \(\mathbf k\) without degrading the total momentum in a parabolic band, so the mobility does not count them. Their rough weight, \((k_BT)^2\tau_1/(\hbar E_F)=0.09\) without numerical or logarithmic factors, suggests lifetimes longer by order 10%. Elliott–Yafet relaxation, estimated as

\[
\left(\frac{\Delta}{E_g+\Delta}\right)^2\frac{E_1E_F}{E_g^2\tau_1}\approx2\times10^{-3}\ \text{ns}^{-1},
\]

uses a gap \(E_g=1.42\) eV, a spin–orbit splitting \(\Delta=0.11\) eV and the ground level \(E_1=62\) meV, measured from the low edge of the tilted well. That level is mostly potential energy of the tilt, so the figure is an overestimate; the confinement kinetic energy \(\hbar^2\langle k_z^2\rangle/2m=20.5\) meV gives \(7\times10^{-4}\) ns⁻¹. It is negligible here and a few percent of the cubic rate at balance for isotropic scattering.

The remaining effects are modest at these settings. The second level lies 71 meV above the first, far above \(E_F\). Nonparabolicity, set by kinetic energy over \(E_g\), is a few percent, below \((E_1+E_F)/E_g=5\%\). The spin splitting is 2.4% of \(E_F\), which supports treating both spin branches at one energy. The field is about 0.16 of a rough breakdown field of 0.5 MV/cm. A semiclassical tunnelling estimate gives an escape time of order 10 μs, provided the barrier is thicker than the 23.5 nm tunnelling path.

**Q.** Does the result carry over to room temperature?

**A.** Not with these numbers. Weak polarization is distributed as \(-\partial f/\partial E\), with \(f\) the Fermi function. If energy exchange is much faster than spin relaxation and \(\tau_1\) is independent of energy, the rates contain the mean of \(k^2\). At fixed density in two dimensions,

\[
\frac{\langle k^2\rangle}{k_F^2}=\frac{\int_0^\infty E(-f')\,dE}{E_F\int_0^\infty(-f')\,dE}=\frac{1}{f(0)}=\frac{1}{1-e^{-E_F/k_BT}} .
\]

Integration by parts turns the numerator into \(\int f\,dE=E_F\). The same density condition, \(k_BT\ln(1+e^{\mu_c/k_BT})=E_F\) with \(\mu_c\) the chemical potential, fixes \(f(0)\). The factor is 1.001 at 10 K and 4.84 at 300 K. The second value holds \(\tau_1\) fixed and omits cubic terms; phonon scattering changes \(\tau_1\), and the cubic field grows with \(k\), so a room-temperature device needs its own mobility and an energy-resolved calculation.
